# The Dielectric Exchange Fraction from Static COHSEX in Si, Ge and 4H-SiC

## 1. Definitions and conventions

Hartree atomic units are used in the derivation; energies of the examples are in eV and lengths in nm. The system is a spin-unpolarized crystal with a gap, and its nuclei are held fixed. For one spin the density matrix is

$$\rho(\mathbf r,\mathbf r')=\sum_{i\,\rm occ}\phi_i(\mathbf r)\phi_i^*(\mathbf r').$$

The bare interaction is $v=1/|\mathbf r-\mathbf r'|$. The static interaction screened by the electrons is $W$. The Fock operator has the kernel $\Sigma_x=-\rho v$, a product taken point by point in $(\mathbf r,\mathbf r')$.

The static COHSEX self-energy is

$$\Sigma(\mathbf r,\mathbf r')=-\rho(\mathbf r,\mathbf r')W(\mathbf r,\mathbf r')-\tfrac12\delta(\mathbf r-\mathbf r')\,[v-W](\mathbf r,\mathbf r').\tag{1}$$

The first term is screened exchange. The second is the Coulomb hole: the energy of a point charge in the potential of the charge it induces, with the factor $\tfrac12$ of a linear response built up adiabatically.

A global hybrid functional has the exchange operator

$$\Sigma_{\rm hyb}=\alpha\Sigma_x+(1-\alpha)v_x\,\delta(\mathbf r-\mathbf r'),\tag{2}$$

where $v_x$ is a semilocal exchange potential. A semilocal correlation potential is added as well. Equation (1) already contains correlation, so that addition is a modelling choice and is not derived here.

Equation (1) does not reduce identically to (2). Its long-range nonlocal part fixes $\alpha$; the rest becomes $(1-\alpha)v_x$ only after an approximation, treated in parts 3 and 4.

## 2. The long-range part fixes the fraction

For $\mathbf r\ne\mathbf r'$ the delta function in (1) vanishes, and $\Sigma=-\rho W$ remains. We need $W$ at large separation.

In a crystal, with reciprocal vectors $\mathbf G$ and the symmetrized dielectric matrix,

$$W_{\mathbf G\mathbf G'}(\mathbf q)=\frac{4\pi\,\epsilon^{-1}_{\mathbf G\mathbf G'}(\mathbf q)}{|\mathbf q+\mathbf G||\mathbf q+\mathbf G'|}.$$

The strongest singularity at $q\to0$ is in the element $\mathbf G=\mathbf G'=0$. For a cubic crystal it is

$$W_{00}\to\frac{4\pi}{\epsilon_\infty q^2},\qquad \frac1{\epsilon_\infty}=\lim_{q\to0}\epsilon^{-1}_{00}(\mathbf q).$$

Since $4\pi/q^2$ is the transform of $1/r$, the leading form is $W\to1/(\epsilon_\infty|\mathbf r-\mathbf r'|)$. Elements with one nonzero $\mathbf G$ diverge as $1/q$ at most and give terms that carry lattice-periodic factors and fall off faster.

The order of inversion matters. Let $b$ be the column of elements $\epsilon_{\mathbf G0}$ with $\mathbf G\neq0$, and $B$ the block with both vectors nonzero. Block inversion gives

$$\epsilon_\infty=\lim_{q\to0}\left(\epsilon_{00}-b^\dagger B^{-1}b\right).$$

In the random-phase approximation (RPA), $\epsilon$ is the unit matrix plus a positive semidefinite one, so $B$ is positive definite and these local fields cannot raise $\epsilon_\infty$ above $\epsilon_{00}$.

The nonlocal kernel of (2) is $-\alpha\rho v$. Equating it to the leading form $-\rho v/\epsilon_\infty$ wherever $\rho\neq0$ gives

$$\boxed{\alpha=1/\epsilon_\infty.}\tag{3}$$

This matches interaction kernels. It does not say that large separations dominate a matrix element. In a gapped crystal $\rho$ itself decays with distance, so the short-range remainder must be examined.

## 3. The short-range remainder

Add and subtract $\alpha\rho v$ in (1):

$$\Sigma=\alpha\Sigma_x+R,\qquad R=-\rho\,(W-\alpha v)-\tfrac12\delta\,(v-W).\tag{4}$$

This split is an identity. If $W=\alpha v$ held at all distances, the first term of $R$ would vanish, but the Coulomb hole would be

$$-\tfrac12(1-\alpha)\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}=-\frac{1-\alpha}{\pi}\int_0^{\infty}\!dq,$$

which diverges. Electrons cannot screen arbitrarily short wavelengths, and the local part of the self-energy depends on that fact. A simple isotropic model is

$$\frac1{\epsilon(q)}=1-(1-\alpha)e^{-q^2/4\mu^2}.\tag{5}$$

It gives $\alpha$ at $q=0$ and no screening at large $q$. In real space we need

$$\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}e^{-q^2/4\mu^2}e^{i\mathbf q\cdot\mathbf r}=\frac{I(r)}r,\qquad I(r)=\frac2\pi\int_0^\infty\!\frac{\sin qr}{q}e^{-q^2/4\mu^2}dq,$$

where the angular integral has produced $\sin(qr)/(qr)$. Differentiation leaves a Gaussian integral:

$$I'(r)=\frac2\pi\int_0^\infty\!\cos(qr)\,e^{-q^2/4\mu^2}dq=\frac{2\mu}{\sqrt\pi}e^{-\mu^2r^2}.$$

With $I(0)=0$ this integrates to $I=\operatorname{erf}(\mu r)$. Therefore

$$v-W=(1-\alpha)\frac{\operatorname{erf}(\mu r)}r,\qquad W=\frac{\alpha+(1-\alpha)\operatorname{erfc}(\mu r)}r.\tag{6}$$

At $r\to0$, $\operatorname{erf}(\mu r)/r\to2\mu/\sqrt\pi$, so the Coulomb hole is $-(1-\alpha)\mu/\sqrt\pi$. Also $W-\alpha v=(1-\alpha)\operatorname{erfc}(\mu r)/r$. Both parts of $R$ carry the same factor:

$$R=(1-\alpha)\left[-\rho\,\frac{\operatorname{erfc}(\mu r)}r-\frac{\mu}{\sqrt\pi}\,\delta\right].\tag{7}$$

This is the origin of the weight $1-\alpha$ in the hybrid, within model (5) and at fixed $\mu$.

## 4. From the remainder to semilocal exchange

A local approximation to the bracket in (7) follows from a homogeneous density matrix with the local density $n$, where $k_F=(3\pi^2n)^{1/3}$. We take its value for a plane wave at $k=k_F$, the boundary between occupied and empty states. The homogeneous system has no gap; it serves here as it does in the local-density approximation.

For an interaction $u(q)$, the expectation value of $\rho u$ is the integral of $u(q)/(2\pi)^3$ over all $\mathbf q$ with $|\mathbf k+\mathbf q|<k_F$. At $k=k_F$ this condition reads

$$2k_Fq\cos\theta+q^2<0,\qquad\text{or}\qquad\cos\theta<-\frac q{2k_F}.$$

The allowed fraction of directions is $\tfrac12(1-q/2k_F)$ for $q<2k_F$ and zero beyond. For the bare interaction,

$$\langle\rho v\rangle=\frac1\pi\int_0^{2k_F}\!\left(1-\frac q{2k_F}\right)dq=\frac{2k_F-k_F}{\pi}=\frac{k_F}\pi.$$

Thus $\Sigma_x(k_F)=-k_F/\pi$. This is also the local-density exchange potential. The exchange energy is bilinear in the occupations, so its derivative with respect to electron number, with the added electron placed at the Fermi surface, is $\Sigma_x(k_F)$. Hence $v_x=-k_F/\pi$.

For the long-range part, $u=(4\pi/q^2)e^{-q^2/4\mu^2}$, two integrals are needed:

$$\int_0^{2k_F}\!e^{-q^2/4\mu^2}dq=\sqrt\pi\,\mu\operatorname{erf}\frac{k_F}\mu,$$

$$\int_0^{2k_F}\!q\,e^{-q^2/4\mu^2}dq=2\mu^2\left(1-e^{-k_F^2/\mu^2}\right).$$

They give

$$L=\frac{\mu}{\sqrt\pi}\operatorname{erf}\frac{k_F}\mu-\frac{\mu^2}{\pi k_F}\left(1-e^{-k_F^2/\mu^2}\right).$$

Since $\operatorname{erfc}=1-\operatorname{erf}$, the bracket in (7) equals $-(k_F/\pi-L)-\mu/\sqrt\pi$. With $x=\mu/k_F$,

$$R(k_F)=(1-\alpha)v_xF(x),$$

$$F(x)=1+x^2\left(1-e^{-1/x^2}\right)+\sqrt\pi\,x\operatorname{erfc}(1/x).\tag{8}$$

For $x\to0$, $F\to1$ and the hybrid form (2) is recovered. The reason is a cancellation: for small $q$, half of the directions lead to occupied states, so taking the long-range exchange out of the bare exchange supplies $+\mu/\sqrt\pi$ against the Coulomb hole's $-\mu/\sqrt\pi$. For $x\to\infty$, $F\to\sqrt\pi x$ and $R\to-(1-\alpha)\mu/\sqrt\pi$: the Coulomb hole alone remains, and semilocal exchange is a poor substitute.

The replacement of $R$ by $(1-\alpha)v_x$ also discards the dependence of $R$ on the state. At $k=0$ all directions with $q<k_F$ are allowed, and the short-range exchange integral is

$$S(0)=\frac{2k_F}\pi-\frac{2\mu}{\sqrt\pi}\operatorname{erf}\frac{k_F}{2\mu},$$

whereas $S(k_F)=k_F/\pi-L$. The discarded rise of the self-energy from $k=0$ to $k_F$ is $(1-\alpha)[S(0)-S(k_F)]$.

## 5. One number for a uniaxial crystal

In 4H-SiC the electronic dielectric tensor has the components $\epsilon_\perp$ across the hexagonal axis and $\epsilon_\parallel$ along it. At long range

$$W(\mathbf q)=\frac{4\pi}{\mathbf q\cdot\boldsymbol\epsilon\cdot\mathbf q}=\frac{4\pi}{q^2(\epsilon_\perp+\Delta c^2)},\qquad\Delta=\epsilon_\parallel-\epsilon_\perp,$$

with $c$ the cosine of the angle to the axis. No scalar reproduces this in every direction. With equal weight for all directions, the scalar with the smallest mean-square deviation from $W/v$ is the mean. For $\Delta>0$,

$$\alpha=\int_0^1\!\frac{dc}{\epsilon_\perp+\Delta c^2}=\frac{\arctan\sqrt{\Delta/\epsilon_\perp}}{\sqrt{\epsilon_\perp\Delta}}.\tag{9}$$

For $\Delta\to0$ this becomes $1/\epsilon_\perp$.

The same number governs real space. Substituting $\mathbf q=\boldsymbol\epsilon^{-1/2}\mathbf p$ in the Fourier integral gives

$$W(\mathbf r)=\frac1{\sqrt{\det\boldsymbol\epsilon}\,\sqrt{\mathbf r\cdot\boldsymbol\epsilon^{-1}\cdot\mathbf r}}.$$

Averaging $e^{i\mathbf q\cdot\mathbf r}$ over the directions of $\mathbf r$ gives $\sin(qr)/(qr)$. The directional average of $W(\mathbf r)$ is therefore

$$\frac{2\alpha}\pi\int_0^\infty\!\frac{\sin qr}{qr}\,dq=\frac\alpha r.$$

Numerical averages of the real-space form agree with (9) within $10^{-9}$ for the pairs $(\epsilon_\perp,\epsilon_\parallel)=(6.5,6.7)$ and $(3,9)$.

## 6. Evaluation

The inputs are rough typical electronic constants: 12 for silicon, 16 for germanium, and 6.5 and 6.7 for the two directions of 4H-SiC. For the cubic crystals,

$$\alpha_{\rm Si}=\frac1{12}=0.083,\qquad\alpha_{\rm Ge}=\frac1{16}=0.063.$$

For 4H-SiC, $\Delta=0.2$, so $\sqrt{\Delta/\epsilon_\perp}=0.1754$, its arctangent is $0.1736$, and $\sqrt{\epsilon_\perp\Delta}=1.140$:

$$\alpha_{\rm SiC}=\frac{0.1736}{1.140}=0.152.$$

The values of $W/v$ are $0.154$ for $\mathbf q$ across and $0.149$ for $\mathbf q$ along the axis; in real space $rW$ is $0.152$ across and $0.154$ along it. Anisotropy matters little for these inputs. Three divided by the trace of the tensor gives the same value to the digits shown.

Because $\delta\alpha/\alpha=-\delta\epsilon_\infty/\epsilon_\infty$ for small changes, a relative error in the dielectric constant passes in full to the exchange fraction.

## 7. Microscopic screening in Si and Ge

An independent estimate of $\epsilon_\infty$, and of $\mu$, comes from the static RPA. With valence states $v$ and conduction states $c$,

$$\epsilon_{\mathbf G\mathbf G'}=\delta_{\mathbf G\mathbf G'}+\frac{16\pi}{V|\mathbf q+\mathbf G||\mathbf q+\mathbf G'|}\sum_{\mathbf kvc}\frac{M_{\mathbf G}M^*_{\mathbf G'}}{E_{c,\mathbf k+\mathbf q}-E_{v\mathbf k}},$$

where $M_{\mathbf G}=\langle c,\mathbf k+\mathbf q|e^{i(\mathbf q+\mathbf G)\cdot\mathbf r}|v,\mathbf k\rangle$ and $V$ is the crystal volume. The factor 16 is the 4 of $4\pi$, times 2 for spin, times 2 for the two time orders.

The bands come from local empirical pseudopotentials with the rough form factors listed in the numerical output. Spin-orbit coupling, nonlocal pseudopotentials and exchange-correlation effects in the response are left out, so this level gives a check of size, not a reference value.

For silicon the result is $\epsilon_\infty=10.8$ and $\alpha=0.093$; without local fields the constant would be 11.6. For germanium it is $13.2$ and $\alpha=0.075$; without local fields, 14.1. These fractions lie 11 % and 21 % above those from the rough inputs. The calculation does not separate the causes of the difference.

Refining the wavevector mesh from 16 to 20 points per axis changes $\alpha$ by 0.05 % in Si and 0.3 % in Ge. At mesh 12, a larger set of plane waves and local fields raises it by 3.2 % and 2.4 %. Still larger sets bring the total to a little over 5 % in both crystals, where the rise levels off. The RPA fractions above are therefore too low by about that much for these form factors, and the constants too high; the converged fractions lie near 0.098 in Si and 0.08 in Ge. A mesh of 8 is too coarse: it gives 0.066 for Ge, 12 % below the value at mesh 20. The f-sum ratio, which compares the energy-weighted transition strength with its value for eight electrons per cell, is 0.997 in both crystals.

The fraction seen by an interaction grows quickly with $q$. In silicon $\epsilon^{-1}_{00}$ is 0.23 at $q=0.35$ bohr$^{-1}$ and 0.54 at $0.88$ bohr$^{-1}$, against 0.093 in the long-wavelength limit. Fitting (5) to three such points, all along [111], gives $\mu=0.51$ bohr$^{-1}$ for Si and $0.48$ bohr$^{-1}$ for Ge, with largest absolute misfits of 0.04. The fit depends on direction: along [100] it gives about 0.55 bohr$^{-1}$ in Si. For 4H-SiC no bands were computed; $\mu=0.63$ bohr$^{-1}$ assumes the silicon ratio $\mu/k_F$, which need not hold in a crystal with a wider gap. The 4H-SiC values in part 8 are therefore the least certain: with the model $1/(\epsilon-1)=1/(\epsilon_\infty-1)+1.563\,q^2/q_{\rm TF}^2+q^4/4\omega_p^2$, where $q_{\rm TF}^2=4k_F/\pi$ and $\omega_p^2=4\pi n$, the state dependence and the defect excess there come out roughly 50 % and 40 % larger. The same model raises them by about 30 % and 20 % in Si.

## 8. What the hybrid leaves out

The estimates below combine these $\mu$ with the fractions of part 6. They are values of the Gaussian model (5) and show orders of magnitude only. In silicon the RPA curve along [111] rises faster than the model at small $q$ and approaches 1 more slowly at large $q$: at $1.59$ bohr$^{-1}$ it is 0.80, where the model gives 0.92. An interpolated RPA curve can replace the model in the silicon estimates below, and the result then depends on the direction of $\mathbf q$. With the curves along [100] and [111], the range becomes about 0.25 and 0.30 nm instead of 0.19 nm, and the local shift $-3.3$ to $-3.6$ eV instead of $-2.1$ eV. The state dependence becomes about 0.95 and 1.25 eV, against 0.9 eV in the model, and the excess for the defect orbital about 0.13 and 0.17 eV, against 0.12 eV. The last digit of each value depends on the basis and on the interpolation.

**Range.** By (6), $rW$ comes within 10 % of $\alpha$ when $(1-\alpha)\operatorname{erfc}(\mu r)=0.1\alpha$. This gives 0.19 nm in Si, 0.21 nm in Ge and 0.14 nm in 4H-SiC. These are distances of the Gaussian model, not bounds for the crystals.

**Local shift.** In silicon $x=0.532$, so $x^2=0.283$. The second term of (8) is 0.275 and the third 0.007, hence $F=1.28$. In the homogeneous model with Gaussian screening, the remainder $R(k_F)$ is thus 28 % larger in magnitude than the hybrid's exchange term $(1-\alpha)v_x$, a shift of $-2.1$ eV. The hybrid's semilocal correlation potential is not counted in this comparison. For Ge the shift is $-2.0$ eV and for 4H-SiC $-2.5$ eV. A uniform shift drops out of level differences. In a crystal the density varies, and the cancellation is then incomplete by an amount not computed here.

**State dependence.** The discarded rise between $k=0$ and $k_F$ is 0.9 eV in Si, 1.0 eV in Ge and 1.1 eV in 4H-SiC. It refers to the full width of the occupied homogeneous band and is not a gap correction.

**Compact defect orbitals.** Let a defect orbital have the density

$$n_d(r)=\frac{e^{-r^2/2\sigma^2}}{(2\pi\sigma^2)^{3/2}},\qquad n_d(q)=e^{-q^2\sigma^2/2}.$$

Its bare self-repulsion is

$$U=\frac2\pi\int_0^\infty\!e^{-q^2\sigma^2}dq=\frac1{\sqrt\pi\,\sigma}.$$

In the part removed by screening, the factor $e^{-q^2/4\mu^2}$ replaces $\sigma^2$ by $\sigma^2+1/4\mu^2$. The ratio of screened to bare self-repulsion is therefore

$$\alpha_{\rm eff}=1-\frac{1-\alpha}{\sqrt{1+1/(4\mu^2\sigma^2)}}.\tag{10}$$

A very extended orbital sees $\alpha$; a very compact one sees the full bare exchange. For $\mu\sigma\gg1$ the excess is approximately $(1-\alpha)/(8\mu^2\sigma^2)$.

Take $\sigma=0.2$ nm, for which $U=4.06$ eV. In silicon $\alpha_{\rm eff}=0.113$, and screened exchange exceeds the fraction $\alpha$ of bare exchange by

$$(0.1128-0.0833)\times4.06\ \text{eV}=0.12\ \text{eV}.$$

With the same $\sigma$, the excess is 0.14 eV in Ge and 0.07 eV in 4H-SiC. Within the Gaussian model, this is the error of the nonlocal term for one orbital. It is not the error of a charge-transition level, because the semilocal part of the hybrid takes up some of the missing short-range exchange, and relaxation of the other orbitals also enters.

## 9. Use for real materials

| Crystal | $\epsilon_\infty$, rough input | $\alpha$ |
|---|---:|---:|
| Si | 12 | 0.083 |
| Ge | 16 | 0.063 |
| 4H-SiC | 6.5 / 6.7 | 0.152 |

A global hybrid with the fixed fraction $1/4$ corresponds to $\epsilon_\infty=4$ in (3), well below all three entries. A hybrid whose exact exchange is cut off by $\operatorname{erfc}$ has no $1/r$ exchange tail, so (3) does not determine its mixing parameter. Equation (6) suggests a different form, with the fraction $\alpha$ at long range and more exchange at short range.

Real crystals depart from the assumptions in several ways. Their nuclei move: a rough static constant of 10 for 4H-SiC, lattice polarization included, would give 0.10 instead of 0.152. That constant does not belong in (1) as defined here, where $W$ contains the electronic response alone. Temperature is a smaller matter: with a rough relative slope of $10^{-4}$ per kelvin, heating silicon by 300 K lowers $\alpha$ from 0.083 to 0.081. In heavily doped material free carriers screen the $1/r$ tail itself, and a constant fraction then fails beyond their screening length; this effect is not sized here. Near a surface or interface the tail depends on position, and the bulk value of $\alpha$ loses its justification.

The fraction (3) is thus best founded for defect states that extend well beyond $1/\mu$ in an undoped bulk host. In the Gaussian model of Si and Ge, $\alpha_{\rm eff}$ comes within 10 % of $\alpha$ only for $\sigma$ above about $4/\mu$, which is 0.4 nm in Si and 0.5 nm in Ge; by (10) the factor 4 depends on $\alpha$ and is smaller for larger $\alpha$. For compact states, (10) estimates how far the nonlocal term departs from it. The numerical output lists the inputs and the values obtained with the Gaussian model.

## Table of computed values

```
INPUT rough eps_inf: Si 12, Ge 16
INPUT rough 4H-SiC eps_inf: perp 6.5, par 6.7; static 10
INPUT rough lattice (nm): Si 0.543, Ge 0.566, 4H-SiC a 0.308 c 1.01
INPUT Si form factors, shells 3,8,11 (Ry): -0.21 0.04 0.08
INPUT Ge form factors, shells 3,8,11 (Ry): -0.23 0.01 0.06
RESULT Si exchange fraction alpha = 0.0833 (8.3 %)
RESULT Ge exchange fraction alpha = 0.0625 (6.2 %)
RESULT 4H-SiC exchange fraction alpha = 0.1523 (15.2 %)
4H-SiC 1/eps: perp 0.1538, par 0.1493; 3/trace 0.1523
4H-SiC wrong fraction from static constant: 0.100
Si RPA: eps_inf 10.80, alpha 0.0926; without local fields eps 11.64
Si RPA alpha at meshes 8, 12, 16, 20: 0.0872 0.0921 0.0926 0.0926
Si alpha shift: mesh 16 to 20 0.05 %, larger basis 3.19 %
Si f-sum ratio: 0.9968
Si q along [111] (1/bohr): 0.354 0.530 0.884
Si inverse screening at these q: 0.230 0.345 0.540
Si largest misfit of Gaussian screening model: 0.037
Ge RPA: eps_inf 13.25, alpha 0.0755; without local fields eps 14.06
Ge RPA alpha at meshes 8, 12, 16, 20: 0.0663 0.0738 0.0752 0.0755
Ge alpha shift: mesh 16 to 20 0.32 %, larger basis 2.38 %
Ge f-sum ratio: 0.9966
Ge q along [111] (1/bohr): 0.339 0.509 0.848
Ge inverse screening at these q: 0.223 0.343 0.542
Ge largest misfit of Gaussian screening model: 0.040
Si mu 0.509, k_f 0.957 (1/bohr), mu/k_f 0.532
Si distance where r*W is within 10 % of alpha: 0.192 nm
Si local remainder / hybrid local term: 1.282; shift -2.15 eV
Si dropped short-range dispersion, k=0 to k_f: 0.92 eV
Ge mu 0.479, k_f 0.918 (1/bohr), mu/k_f 0.522
Ge distance where r*W is within 10 % of alpha: 0.212 nm
Ge local remainder / hybrid local term: 1.271; shift -2.02 eV
Ge dropped short-range dispersion, k=0 to k_f: 0.95 eV
4H-SiC mu 0.634, k_f 1.192 (1/bohr), mu/k_f 0.532
4H-SiC distance where r*W is within 10 % of alpha: 0.140 nm
4H-SiC local remainder / hybrid local term: 1.282; shift -2.47 eV
4H-SiC dropped short-range dispersion, k=0 to k_f: 1.06 eV
Defect orbital sigma 0.2 nm, bare self-repulsion 4.062 eV
Si orbital fraction 0.1128; excess over alpha 0.120 eV
Ge orbital fraction 0.0963; excess over alpha 0.137 eV
4H-SiC orbital fraction 0.1702; excess over alpha 0.073 eV
Si alpha after 300 K heating (rough slope 1e-4 per K): 0.0809
```
